\section*{The claim}

\textbf{Student.} The density of states of a bcc metal is said to have a corner at the band energy of an $N$ point. Which way does the corner point, on which side of the energy is it curved, and how strong is it?

\textbf{Lecturer.} Let $g(E)$ be the number of states per unit volume and unit energy, both spins included, in a spin-degenerate band. A critical point is a wavevector $\mathbf k_c$ at which $\nabla_{\mathbf k}E=0$. Write $E_c$ for its energy and $\mathbf q=\mathbf k-\mathbf k_c$, with axes along the principal directions of the second derivatives:
\begin{equation}
E=E_c+\frac{\hbar^2}{2}\left(\frac{q_1^2}{m_1}+\frac{q_2^2}{m_2}+\frac{q_3^2}{m_3}\right)+\dots
\label{quad}
\end{equation}
The masses carry signs, and all three are finite and nonzero. If $n$ of them are negative, the point is called $M_n$. Define
\begin{equation}
A=\frac{1}{2\pi^2}\left(\frac{2}{\hbar^2}\right)^{3/2}|m_1m_2m_3|^{1/2}.
\label{A}
\end{equation}
The claim is $g(E)=b(E)+S(E)$, where $b$ has a continuous derivative near $E_c$ and
\begin{equation}
\begin{array}{lll}
 & E<E_c & E>E_c\\
M_0: & S=0 & S=+A\sqrt{E-E_c}\\
M_1: & S=-A\sqrt{E_c-E} & S=0\\
M_2: & S=0 & S=-A\sqrt{E-E_c}\\
M_3: & S=+A\sqrt{E_c-E} & S=0
\end{array}
\label{claim}
\end{equation}

\textbf{Student.} So $g$ itself does not blow up?

\textbf{Lecturer.} It does not: $S$ tends to zero from both sides, so $g$ is continuous. The slope diverges on the side with the root and stays finite on the other. It goes to $+\infty$ from above at $M_0$ and from below at $M_1$, and to $-\infty$ from above at $M_2$ and from below at $M_3$.

\section*{What sits at N}

\textbf{Student.} Which of the four types do I meet at $N$?

\textbf{Lecturer.} That depends on the band, so let us fix a model: a bcc wiring metal with nearly free electrons of mass $m$, an assumed cubic lattice constant $a=0.32$~nm, and an assumed Fourier coefficient $V=1$~eV of the lattice potential. One $N$ point is $\mathbf G/2$ with $\mathbf G=(2\pi/a)(1,1,0)$. Near it, keep the two plane waves $\mathbf k$ and $\mathbf k-\mathbf G$. Measure the component of $\mathbf q$ along $\mathbf G$ by $x=2q_\parallel/G$, and set $\lambda=\hbar^2G^2/8m$. Apart from the transverse energy $\hbar^2q_\perp^2/2m$, the two waves have energies $\lambda(1\pm x)^2$, and $V$ couples them. The $2\times2$ problem gives
\begin{equation}
E_\pm=\frac{\hbar^2q_\perp^2}{2m}+\lambda(1+x^2)\pm\sqrt{V^2+4\lambda^2x^2}.
\label{two}
\end{equation}
Expanding the root to order $x^2$,
\begin{equation}
E_\pm\simeq\lambda\pm V+\frac{\hbar^2q_\perp^2}{2m}+\lambda x^2\left(1\pm\frac{2\lambda}{V}\right),
\qquad m_\parallel^\pm=\frac{m}{1\pm2\lambda/V}.
\label{mass}
\end{equation}
Here $\lambda=7.34$~eV, so $V<2\lambda$. The lower band therefore has one negative mass, along $\mathbf G$, and two positive ones: it has an $M_1$ point. The upper band has three positive masses: it has an $M_0$ point.

\textbf{Student.} Then $M_2$ and $M_3$ do not occur at $N$ in this model.

\textbf{Lecturer.} Right, because both transverse masses are $+m$. The claim covers them for any band whose masses have the required signs, and both derivations will include them.

\section*{First derivation: count states, then differentiate}

\textbf{Lecturer.} Suppose that the band is quadratic in a patch around $\mathbf k_c$, without the dots in \eqref{quad}. Put $\varepsilon=E-E_c$ and rescale each axis by $p_i=\hbar q_i/\sqrt{2|m_i|}$. Then $\varepsilon=\pm p_1^2\pm p_2^2\pm p_3^2$ with the signs of the masses, and
\begin{equation}
d^3q=\left(\frac{2}{\hbar^2}\right)^{3/2}|m_1m_2m_3|^{1/2}\,d^3p=2\pi^2A\,d^3p .
\end{equation}
Let $W(\varepsilon)$ be the $p$-volume of the part of the patch with energy below $E$. There are $2/(2\pi)^3$ states per unit volume of crystal and of $q$-space, so the patch contributes
\begin{equation}
g_{\rm patch}=\frac{2}{(2\pi)^3}\,2\pi^2A\,\frac{dW}{d\varepsilon}=\frac{A}{2\pi}\frac{dW}{d\varepsilon}.
\label{count}
\end{equation}

\textbf{Student.} For $M_0$ that is a sphere.

\textbf{Lecturer.} Yes. For $\varepsilon>0$ its radius is $\sqrt\varepsilon$, so $W=\tfrac{4\pi}{3}\varepsilon^{3/2}$ and $dW/d\varepsilon=2\pi\sqrt\varepsilon$. Equation \eqref{count} gives $A\sqrt\varepsilon$. For $\varepsilon<0$ the patch holds no states below $E$, and it contributes zero.

\textbf{Student.} At the saddle the energy surface is a hyperboloid. It runs to infinity, and so does your volume.

\textbf{Lecturer.} That is why the patch has walls. Let $z$ be the rescaled axis with the negative mass and $\rho$ the distance from that axis, so $\varepsilon=\rho^2-z^2$. Take the cylinder $|z|<P$, $\rho<R$, with $R>P$, and keep $|\varepsilon|$ smaller than both $P^2$ and $R^2-P^2$. At height $z$, the states below $E$ fill the disc $\rho^2<\varepsilon+z^2$, which fits inside the side wall. Its area is $\pi(\varepsilon+z^2)$ if that is positive, and zero otherwise.

For $\varepsilon>0$ every height has a disc:
\begin{equation}
W=2\pi\int_0^P(\varepsilon+z^2)\,dz,\qquad \frac{dW}{d\varepsilon}=2\pi P.
\label{above}
\end{equation}
For $\varepsilon<0$ the heights $|z|<\sqrt{-\varepsilon}$ have none:
\begin{equation}
W=2\pi\int_{\sqrt{-\varepsilon}}^P(\varepsilon+z^2)\,dz,\qquad \frac{dW}{d\varepsilon}=2\pi\left(P-\sqrt{-\varepsilon}\right).
\label{below}
\end{equation}
The moving lower limit adds nothing to the derivative, because the integrand vanishes there. With \eqref{count},
\begin{equation}
g_{\rm patch}=AP-\begin{cases}A\sqrt{E_c-E}, & E<E_c\\ 0, & E>E_c.\end{cases}
\label{M1}
\end{equation}

\textbf{Student.} The answer contains $P$, which you invented.

\textbf{Lecturer.} $P$ enters through the constant $AP$. If you enlarge the patch within the quadratic region, states move from the outside to the inside, and the total $g$ stays the same. The root term does not contain $P$.

\textbf{Student.} But you may have pushed a second corner into the outside region, or onto the wall.

\textbf{Lecturer.} Check both places. Outside, assume that no further critical point has energy $E_c$; if there is one, give it its own patch. The gradient is then nonzero on the part of the surface $E=E_c$ that lies outside. On the wall, this surface meets the caps $|z|=P$ in the circle $\rho=P$. There the energy changes along the cap at the rate $2\rho\neq0$, so the surface cuts the cap at an angle. It misses the side wall because $R>P$. By the implicit function theorem the outside part of the surface then shifts smoothly as $E$ passes through $E_c$, and for a smooth band its contribution to $g$ is smooth. For $M_0$ the wall is even simpler: near $E_c$ the small sphere does not reach it.

\textbf{Student.} That leaves two types.

\textbf{Lecturer.} Turn the band upside down. The band $\bar E(\mathbf k)=-E(\mathbf k)$ has density $\bar g(\bar E)=g(-\bar E)$. All masses change sign, so $M_0$ becomes $M_3$ and $M_1$ becomes $M_2$, while $A$ is unchanged because it contains the absolute value. The interval below $E_c$ becomes the interval above $\bar E_c=-E_c$, and the reverse. The root $+A\sqrt{E-E_c}$ of $M_0$ turns into $+A\sqrt{\bar E_c-\bar E}$ below $M_3$. The root $-A\sqrt{E_c-E}$ of $M_1$ turns into $-A\sqrt{\bar E-\bar E_c}$ above $M_2$. That completes \eqref{claim} for a quadratic patch.

\section*{Second derivation: listen to the band in time}

\textbf{Student.} The band \eqref{two} contains a square root, so it is not quadratic in any patch. I would like an argument that admits the dots in \eqref{quad}.

\textbf{Lecturer.} Then use no surfaces at all. Let $\chi(\mathbf k)$ be a smooth window, equal to one near $\mathbf k_c$ and zero beyond a neighbourhood that holds no other critical point. The states weighted by $1-\chi$ have no critical point at $E_c$, so they contribute smoothly. For the others define, with $\tau$ an inverse energy,
\begin{equation}
K(\tau)=\frac{2}{(2\pi)^3}\int d^3k\,\chi\,e^{-i(E(\mathbf k)-E_c)\tau},\qquad
g_\chi(E)=\frac{1}{2\pi}\int_{-\infty}^{\infty}d\tau\,e^{i\varepsilon\tau}K(\tau).
\label{K}
\end{equation}
The second relation holds because the $\tau$ integral produces $\delta(E-E(\mathbf k))$. A finite interval of $\tau$ gives a smooth function of $\varepsilon$, so a corner can come from large $|\tau|$ alone.

\textbf{Student.} And at large $|\tau|$ the phase oscillates everywhere except at $\mathbf k_c$.

\textbf{Lecturer.} So the stationary phase theorem applies. Its leading term is a product of three Gaussian integrals. From $\int e^{-\beta q^2}dq=\sqrt{\pi/\beta}$, continued to imaginary $\beta$, an axis with mass $m_i$ gives for $\tau>0$
\begin{equation}
\int_{-\infty}^{\infty}dq\,e^{-i\hbar^2q^2\tau/2m_i}=\sqrt{\frac{2\pi|m_i|}{\hbar^2\tau}}\;e^{\mp i\pi/4},
\end{equation}
with the upper sign for $m_i>0$. There are $3-n$ positive and $n$ negative masses, so the phases add up to $-(3-2n)\pi/4$, and
\begin{equation}
K(\tau)=\frac{\sqrt\pi\,A}{2\,\tau^{3/2}}\,e^{-i\pi(3-2n)/4}+O(\tau^{-5/2}),\qquad K(-\tau)=K(\tau)^*.
\label{tail}
\end{equation}

\textbf{Student.} Where did the dots go?

\textbf{Lecturer.} Into the remainder. It falls as $\tau^{-5/2}$, so it can be multiplied by $\tau$ and still be integrated at large $\tau$. Its transform therefore has a continuous derivative and belongs to $b(E)$. The leading term is itself integrable at large $\tau$, which shows that $g$ is continuous. To find the corner, differentiate the leading term with respect to $\varepsilon$. That brings down $i\tau$, and the negative times supply the complex conjugate:
\begin{equation}
\frac{dS}{dE}=\frac{A}{2\sqrt\pi}\,{\rm Re}\left[i\,e^{-i\pi(3-2n)/4}\int_0^\infty\frac{e^{i\varepsilon\tau}}{\sqrt\tau}\,d\tau\right].
\label{deriv}
\end{equation}

\textbf{Student.} The leading term was valid at large $\tau$, and you integrate it from zero.

\textbf{Lecturer.} The added piece runs over a finite interval with the integrable weight $1/\sqrt\tau$, so it is a smooth function of $\varepsilon$ and again belongs to $b$. The remaining integral follows from $\int_0^\infty\tau^{-1/2}e^{-\beta\tau}d\tau=\sqrt{\pi/\beta}$ with $\beta\to-i\varepsilon$. With $s=+1$ above $E_c$ and $s=-1$ below, it equals $\sqrt{\pi/|\varepsilon|}\,e^{i\pi s/4}$. Collecting the phases,
\begin{equation}
\frac{dS}{dE}=\frac{A}{2\sqrt{|E-E_c|}}\,\cos\frac{\pi(2n-1+s)}{4}.
\label{master}
\end{equation}

\textbf{Student.} One formula for four types. Let me test it. For $n=0$ the cosine is $1$ above and $0$ below. For $n=1$ it is $0$ above and $1$ below. For $n=2$ it is $-1$ above and $0$ below, and for $n=3$ it is $0$ above and $-1$ below.

\textbf{Lecturer.} Now integrate from $E_c$ with $S(E_c)=0$. Above $E_c$, the slope $\pm A/(2\sqrt{E-E_c})$ gives $\pm A\sqrt{E-E_c}$. Below, the slope $\pm A/(2\sqrt{E_c-E})$ gives $\mp A\sqrt{E_c-E}$. So $M_1$, with its positive slope below, has the negative root, and $M_3$, with its negative slope below, has the positive one. This is \eqref{claim} again, with no cylinder and no inverted band.

\section*{A number at N}

\textbf{Student.} Show me the corner in the metal, with the square root of \eqref{two} left in.

\textbf{Lecturer.} Take the lower band in a slab $|x|<X<1$. The transverse energy is quadratic, so at each $x$ the occupied disc grows in area at the rate $2\pi m/\hbar^2$ per unit energy. The density is thus $m/(2\pi^2\hbar^2)$ times the length of $q_\parallel$ on which the longitudinal energy lies below $E$. At an energy $\Delta$ below $E_c=\lambda-V$, the stretch $|x|<x_0$ is missing. With $v=V/\lambda$ and $\delta=\Delta/\lambda$, squaring the condition $E_-=E_c-\Delta$ at $q_\perp=0$ gives a quadratic equation for $x^2$, whose smaller root is
\begin{equation}
x_0^2=2-v-\delta-\sqrt{(2-v)^2-4\delta}.
\label{x0}
\end{equation}
The larger root exceeds 1 and lies outside the slab. The loss of density is
\begin{equation}
g(E_c)-g(E_c-\Delta)=\frac{mG}{2\pi^2\hbar^2}\,x_0 .
\label{loss}
\end{equation}
For small $\delta$, \eqref{x0} becomes $x_0^2\simeq\delta v/(2-v)$. Since $|m_\parallel^-|=mv/(2-v)$, the loss becomes $A\sqrt\Delta$, as \eqref{claim} requires.

\textbf{Student.} And in figures?

\textbf{Lecturer.} The saddle lies at $E_c=6.34$~eV, and $|m_\parallel^-|=0.0731\,m$. At $\Delta=0.1$~eV the root law gives a loss of 0.582 states per eV and nm$^3$, and \eqref{loss} gives 0.599. They differ by less than a twentieth.

\textbf{Student.} Is that the loss of the whole metal?

\textbf{Lecturer.} It is the loss from one $N$ point. There are twelve vectors of the type $(2\pi/a)(\pm1,\pm1,0)$, counting permutations. The halves of $\mathbf G$ and $-\mathbf G$ differ by $\mathbf G$ and are the same Bloch wavevector, which leaves six $N$ points. Cubic symmetry gives them equal energies and masses, so the root term of the model metal is six times that of one $N$ point. At the same $\Delta$ the root law gives 3.49 states per eV and nm$^3$.

\section*{What each route assumes}

\textbf{Student.} Which premises do the routes share?

\textbf{Lecturer.} Both take a three-dimensional crystal, a spin-degenerate band that is smooth near $\mathbf k_c$ and on the energy surface $E=E_c$, and three finite, nonzero masses. Both treat critical points at the same energy one by one and add their terms.

The counting route also assumes that the band is quadratic throughout a patch. In return it needs elementary volumes and the implicit function theorem, and it shows where the missing states are: in the gap between the two sheets of the hyperboloid. It obtains $M_2$ and $M_3$ by inverting the band.

The time route drops the quadratic patch and admits the higher terms of \eqref{quad}. In return it relies on the stationary phase theorem with its $\tau^{-5/2}$ remainder. It fixes the root term and leaves a background with a continuous derivative.

\textbf{Student.} And the figures at $N$?

\textbf{Lecturer.} They assume in addition two plane waves, the free-electron mass, and the chosen $a$ and $V$. They describe the model metal.